# Longitudinal-Transverse Exciton Splitting in a Monolayer from Long-Range Electron-Hole Exchange, part 1

(Sections cited here and not found follow in the second part.)

## First half: from the Coulomb interaction to the two branches

Consider a monolayer semiconductor with threefold rotation symmetry and direct gaps at the two inequivalent corners K and K' of its Brillouin zone. In each valley, labelled $\tau=+1$ or $-1$, only the lowest bright 1s exciton is kept. It is formed from bands of a single spin. The spin is opposite in the two valleys. Without electron-hole exchange the two excitons are degenerate at every centre-of-mass wavevector $\mathbf Q$, with energy $E_0+\hbar^2Q^2/2M$. The problem is to find what the long-range part of the exchange does to this pair.

Near each valley the bands are taken from the massive Dirac model,

$$H_\tau(\mathbf k)=\hbar v(\tau k_x\sigma_x+k_y\sigma_y)+\tfrac{\Delta}{2}\sigma_z ,$$

where $\mathbf k$ is measured from the valley centre, $\Delta$ is the gap and $v$ the Dirac velocity. The conduction and valence spinors are $|c,\mathbf k\rangle$ and $|v,\mathbf k\rangle$. The exciton in valley $\tau$ is

$$|\tau,\mathbf Q\rangle=\frac{1}{\sqrt A}\sum_{\mathbf k}\phi(k)\,c^\dagger_{\tau,\mathbf k+\mathbf Q/2}\,v_{\tau,\mathbf k-\mathbf Q/2}|0\rangle ,$$

where $A$ is the area, $|0\rangle$ is the state with full valence bands, and $c$ and $v$ remove electrons from the two bands. The envelope $\phi$ is real, depends on $|\mathbf k|$ alone, and is the same in both valleys. With $\sum_{\mathbf k}\to A\int d^2k/(2\pi)^2$, normalization requires $\int d^2k\,\phi^2/(2\pi)^2=1$.

### (a) The exchange matrix

**Question.** Starting from the Coulomb energy, find the matrix element of long-range exchange between the excitons of valleys $\tau'$ and $\tau$.

**Solution.** Let $V(q)$ be the two-dimensional Fourier transform of the repulsion between two electrons in the layer, screened by everything outside the two bands kept here. The interaction energy is

$$H_C=\frac{1}{2A}\sum_{\mathbf q}V(q)\,n_{\mathbf q}n_{-\mathbf q},$$

where $n_{\mathbf q}$ is the second-quantized form of $\sum_j e^{i\mathbf q\cdot\mathbf r_j}$. It adds momentum $\hbar\mathbf q$ to the electrons. One part of it creates electron-hole pairs,

$$B^\dagger_{\mathbf q}=\sum_{\tau,\mathbf k}\langle c,\mathbf k+\tfrac{\mathbf q}{2}|v,\mathbf k-\tfrac{\mathbf q}{2}\rangle\,c^\dagger_{\tau,\mathbf k+\mathbf q/2}v_{\tau,\mathbf k-\mathbf q/2}.$$

Since $n_{-\mathbf q}=n^\dagger_{\mathbf q}$, the other interband part of $n_{\mathbf q}$ is $B_{-\mathbf q}$, which destroys a pair of momentum $-\hbar\mathbf q$. The remaining parts scatter electrons within a band. They produce the direct attraction that binds the exciton and are already contained in $E_0$.

The product $n_{\mathbf q}n_{-\mathbf q}$ therefore contains two terms that destroy one pair and create one pair:

$$B^\dagger_{\mathbf q}B_{\mathbf q}\quad\text{and}\quad B_{-\mathbf q}B^\dagger_{-\mathbf q}.$$

Moving the creation operators of the second term to the left leaves $B^\dagger_{-\mathbf q}B_{-\mathbf q}$ plus terms with fewer operators, which belong to the band and ground-state energies. No sign appears, because a pair contains two fermion operators. After summation over $\mathbf q$ the two contributions are equal and cancel the factor $\tfrac12$:

$$H_{\rm ex}=\frac1A\sum_{\mathbf q}V(q)B^\dagger_{\mathbf q}B_{\mathbf q}.$$

The terms $B^\dagger B^\dagger$ and $BB$, which change the number of pairs by two, are dropped here and restored in part (g). Products of one interband and one intraband part change the number of pairs by one and are neglected throughout.

Acting on the exciton, $B_{\mathbf Q}$ gives

$$B_{\mathbf Q}|\tau',\mathbf Q\rangle=\frac{1}{\sqrt A}\sum_{\mathbf k}\phi\,\langle c|v\rangle^*|0\rangle=\sqrt A\,\rho^*_{\tau'}|0\rangle,$$

with the transition density

$$\rho_\tau(\mathbf Q)=\int\!\frac{d^2k}{(2\pi)^2}\,\phi(k)\,\langle c,\mathbf k+\tfrac{\mathbf Q}{2}|v,\mathbf k-\tfrac{\mathbf Q}{2}\rangle_\tau .$$

The area factors cancel, and

$$X_{\tau\tau'}(\mathbf Q)=\langle\tau,\mathbf Q|H_{\rm ex}|\tau',\mathbf Q\rangle=V(Q)\,\rho_\tau\,\rho^*_{\tau'} .$$

The process destroys a pair in one valley and creates one in the other. No electron needs to cross between valleys, so the small momentum $\hbar\mathbf Q$ suffices. The opposite spins are no obstacle either, because each pair is created or destroyed without a spin flip and the charge density counts both spins alike.

Momentum transfers $\mathbf Q+\mathbf G$, with $\mathbf G$ a nonzero reciprocal lattice vector, give a short-range exchange that is absent from this expression. Part (f) shows what it can and cannot change.

### (b) The transition density

**Question.** Evaluate $\rho_\tau(\mathbf Q)$ to first order in $Q$, keeping the full $k$ dependence of the Dirac spinors.

**Solution.** Let $\eta$ be the angle of $\mathbf k$, $\chi$ the angle of $\mathbf Q$, and $\tan\theta=2\hbar vk/\Delta$. In valley K,

$$H=\begin{pmatrix}\Delta/2&\hbar vk\,e^{-i\eta}\\ \hbar vk\,e^{i\eta}&-\Delta/2\end{pmatrix},$$

and its eigenvectors are

$$|c\rangle=\begin{pmatrix}\cos\frac\theta2\\ \sin\frac\theta2\,e^{i\eta}\end{pmatrix},\qquad |v\rangle=\begin{pmatrix}-\sin\frac\theta2\,e^{-i\eta}\\ \cos\frac\theta2\end{pmatrix}.$$

The phases are chosen so that both spinors are smooth at $k=0$, where the components containing $\eta$ vanish. This choice matters: an envelope called s-wave has a definite meaning only once the phases of the spinors are fixed, and the bright 1s exciton is the s-wave state in this gauge.

The overlap vanishes at $Q=0$. To first order,

$$\langle c,\mathbf k+\tfrac{\mathbf Q}{2}|v,\mathbf k-\tfrac{\mathbf Q}{2}\rangle=\tfrac12\mathbf Q\cdot\langle\nabla c|v\rangle-\tfrac12\mathbf Q\cdot\langle c|\nabla v\rangle .$$

Differentiating $\langle c|v\rangle=0$ gives $\langle c|\nabla v\rangle=-\langle\nabla c|v\rangle$, so the two halves add up to $\mathbf Q\cdot\langle\nabla c|v\rangle$. In polar components, with $\theta'=d\theta/dk$,

$$\langle\partial_kc|v\rangle=\frac{\theta'}{2}\Big(\sin^2\frac\theta2+\cos^2\frac\theta2\Big)e^{-i\eta}=\frac{\theta'}{2}e^{-i\eta},$$

$$\frac1k\langle\partial_\eta c|v\rangle=-\frac ik\sin\frac\theta2\cos\frac\theta2\,e^{-i\eta}=-\frac{i}{2k}\sin\theta\,e^{-i\eta}.$$

With $\delta=\chi-\eta$, the radial and azimuthal components of $\mathbf Q$ are $Q\cos\delta$ and $Q\sin\delta$, and $e^{-i\eta}=e^{-i\chi}e^{i\delta}$. The envelope does not depend on $\eta$, so only angular averages are needed: $\overline{e^{i\delta}\cos\delta}=\tfrac12$ and $\overline{e^{i\delta}\sin\delta}=\tfrac i2$. The averaged overlap is

$$Qe^{-i\chi}\Big[\frac{\theta'}{4}+\Big(-\frac{i\sin\theta}{2k}\Big)\frac i2\Big]=\frac{Qe^{-i\chi}}{4}\Big[\theta'+\frac{\sin\theta}{k}\Big].$$

Differentiating $\tan\theta=2\hbar vk/\Delta$ gives $\theta'=(2\hbar v/\Delta)\cos^2\theta$. Also $\sin\theta/k=\cos\theta\tan\theta/k=(2\hbar v/\Delta)\cos\theta$. The bracket is thus $(2\hbar v/\Delta)\cos\theta(1+\cos\theta)$, and

$$\rho_K=\frac{\hbar v}{\Delta}\,\Gamma\,Q\,e^{-i\chi},\qquad \Gamma=\int\!\frac{d^2k}{(2\pi)^2}\,\phi(k)\,g(k),\qquad g=\frac{\cos\theta(1+\cos\theta)}{2}.$$

In valley K' the upper off-diagonal element is $\hbar v(-k_x-ik_y)=-\hbar vk\,e^{i\eta}$. This is the K element with $\eta$ replaced by $\pi-\eta$, a reflection of the $x$ axis. The vector $\mathbf Q$ is reflected in the same way, so $e^{-i\chi}\to e^{-i(\pi-\chi)}=-e^{i\chi}$ and

$$\rho_{K'}=-\frac{\hbar v}{\Delta}\,\Gamma\,Q\,e^{i\chi}.$$

The length $\hbar v/\Delta$ sets the interband dipole at the valley centre, and $\Gamma$ measures the amplitude for electron and hole to meet. If the envelope is confined to $k\ll\Delta/2\hbar v$, then $g\to1$ and $\Gamma\to\int d^2k\,\phi/(2\pi)^2=\psi(0)$, the real-space envelope at zero separation. Otherwise $g<1$ lowers the weight of the large wavevectors that build up $\psi(0)$.

### (c) The interaction in a polarizable sheet

**Question.** Find $V(Q)$ for a thin layer with in-plane polarizability, embedded in a medium of dielectric constant $\kappa$.

**Solution.** Place a charge density $\sigma e^{iQx}$ in the plane $z=0$. Away from the plane the potential obeys Laplace's equation, so it is $\Phi_0e^{iQx}e^{-Q|z|}$. An in-plane field $\mathbf F$ polarizes the layer by $\mathbf P=2\varepsilon_0r_0\mathbf F$ per unit area, which defines the screening length $r_0$. Since $\mathbf F=-\nabla\Phi$ in the plane, the induced charge is

$$-\nabla\cdot\mathbf P=2\varepsilon_0r_0\nabla^2\Phi=-2\varepsilon_0r_0Q^2\Phi_0e^{iQx}.$$

The jump of the normal displacement equals the total sheet charge:

$$2\varepsilon_0\kappa Q\Phi_0=\sigma-2\varepsilon_0r_0Q^2\Phi_0 .$$

Solving for $\Phi_0/\sigma$ and multiplying by $e^2$ gives

$$V(Q)=\frac{e^2}{2\varepsilon_0\,Q\,(\kappa+r_0Q)} .$$

At long wavelength the layer's own polarizability drops out, because the field lines run mostly through the surroundings. At distances well below $r_0/\kappa$ the layer screens strongly.

A finite-difference solution of Poisson's equation for a layer 0.05 nm thick, with $\kappa=4$ and $r_0=4.5$ nm, agrees with this formula to within 0.5 % at $Q=0.1$ and $0.3\ \mathrm{nm^{-1}}$. For unequal media above and below, the left side of the jump condition becomes $\varepsilon_0(\kappa_1+\kappa_2)Q\Phi_0$, so $\kappa$ is replaced by the mean of the two constants.

### (d) The two branches

**Question.** Diagonalize the exchange matrix and find the exciton dispersions.

**Solution.** From (b), $|\rho_K|^2=|\rho_{K'}|^2=(\hbar v/\Delta)^2\Gamma^2Q^2$. The off-diagonal product is

$$\rho_K\rho^*_{K'}=\Big(\frac{\hbar v}{\Delta}\Big)^2\Gamma^2Q^2\,e^{-i\chi}\big(-e^{-i\chi}\big)=-\Big(\frac{\hbar v}{\Delta}\Big)^2\Gamma^2Q^2e^{-2i\chi}.$$

Hence

$$X=V(Q)\Big(\frac{\hbar v}{\Delta}\Big)^2\Gamma^2Q^2\begin{pmatrix}1&-e^{-2i\chi}\\-e^{2i\chi}&1\end{pmatrix}.$$

The numerical matrix has trace 2 and determinant $1-1=0$, so its eigenvalues are 2 and 0. Direct multiplication confirms the eigenvectors

$$u_L=\frac{1}{\sqrt2}\begin{pmatrix}e^{-i\chi}\\-e^{i\chi}\end{pmatrix}\ \text{(eigenvalue 2)},\qquad u_T=\frac1{\sqrt2}\begin{pmatrix}e^{-i\chi}\\e^{i\chi}\end{pmatrix}\ \text{(eigenvalue 0)}.$$

Inserting $V(Q)$ and adding the kinetic energy gives

$$E_T=E_0+\frac{\hbar^2Q^2}{2M},\qquad E_L=E_0+\frac{\hbar^2Q^2}{2M}+J(Q),$$

$$J(Q)=\frac{\alpha Q}{1+r_0Q/\kappa},\qquad \alpha=\frac{e^2}{2\varepsilon_0\kappa}\,2\Big(\frac{\hbar v}{\Delta}\Big)^2\Gamma^2 .$$

One factor $Q$ comes from each transition density, and the sheet interaction removes one of the two. For $Q\ll\kappa/r_0$ the splitting is therefore linear. At larger $Q$ the screening by the layer makes it grow more slowly. The formula tends to the constant $\alpha\kappa/r_0$, but for the parameters of part (i) the first-order transition density fails before the splitting comes close to this value.

The unshifted branch exists because one combination of the two valleys carries no charge density at wavevector $\mathbf Q$. Without charge there is no long-range Coulomb energy.

### (e) Polarization and the meaning of the cone

**Question.** Find the dipole direction of each branch, and show in what sense the linear term is nonanalytic.

**Solution.** The exciton emits through the matrix element of $\nabla_{\mathbf k}H$ between conduction and valence states. At $k=0$ these are $(1,0)$ and $(0,1)$, so

$$\langle v|\nabla_{\mathbf k}H_\tau|c\rangle=\hbar v\,(\tau,\ i).$$

The two valleys have opposite circular polarization. Rotational symmetry of the model keeps this form when the contributions of all $\mathbf k$ in an s-wave exciton are added. For the upper branch the sum over valleys is proportional to

$$\frac{1}{\sqrt2}\big(e^{-i\chi}+e^{i\chi},\ i(e^{-i\chi}-e^{i\chi})\big)=\sqrt2\,(\cos\chi,\ \sin\chi),$$

which is parallel to $\mathbf Q$. For the lower branch it is

$$\frac1{\sqrt2}\big(e^{-i\chi}-e^{i\chi},\ i(e^{-i\chi}+e^{i\chi})\big)=\sqrt2\,i\,(-\sin\chi,\ \cos\chi),$$

which is perpendicular to $\mathbf Q$. The upper branch is longitudinal and the lower one transverse.

In the basis of dipoles along $x$ and $y$, exchange acts on the longitudinal direction $\mathbf Q/Q$ alone. To lowest order its matrix is

$$X_{ij}=\alpha Q\,\frac{Q_iQ_j}{Q^2}=\alpha\,\frac{Q_iQ_j}{|\mathbf Q|} .$$

An analytic function would have a Taylor polynomial in $Q_x$ and $Q_y$ at the origin. This matrix has none: along any straight line through $\mathbf Q=0$ it varies as $|\mathbf Q|$, with a kink at the origin and a coefficient that depends on the direction of the line. The longitudinal energy forms a cone on top of the point where the transverse parabola has its minimum.

The derivation can be tested without the expansion in $Q$. The spinors are found by numerical diagonalization, the integral for $\rho_\tau$ is done by quadrature at $Q=0.02\ \mathrm{nm^{-1}}$, and $X$ is diagonalized for $\chi=0$, 0.7 and 2.1 rad, with the parameters of part (i). The nonzero eigenvalue agrees with $J(Q)$ within 0.2 %, the off-diagonal phase agrees with $-e^{-2i\chi}$ within 0.001, and the share of the dipole strength along $\mathbf Q$ is 1.00000 in the upper branch and 0.00000 in the lower.

## Second half: origin, limits and size of the splitting

The symbols and results carried over are these. The exciton has wavevector $\mathbf Q$, mass $M$ and energy $E_0$ at $Q=0$ without long-range exchange. The bands have gap $\Delta$ and Dirac velocity $v$. The surroundings have dielectric constant $\kappa$, and the layer has screening length $r_0$. The transverse branch has no exchange shift, while the longitudinal branch is raised by

$$J(Q)=\frac{\alpha Q}{1+r_0Q/\kappa},\qquad \alpha=\frac{e^2d^2}{2\varepsilon_0\kappa},\qquad d^2=2\Big(\frac{\hbar v}{\Delta}\Big)^2\Gamma^2 .$$

The envelope integral is $\Gamma=\int d^2k\,\phi(k)g(k)/(2\pi)^2$, with $g=\cos\theta(1+\cos\theta)/2$ and $\tan\theta=2\hbar vk/\Delta$. The number $d^2$ has a direct meaning: $e^2d^2$ is the squared transition dipole per unit area of an exciton with linear polarization. This follows from $|\rho_K|^2+|\rho_{K'}|^2=d^2Q^2$ and $e^{i\mathbf Q\cdot\mathbf r}\approx1+i\mathbf Q\cdot\mathbf r$.

### (f) The real-space origin of the linear term

**Question.** Show, without using $V(Q)$, that dipoles on a lattice give a linear longitudinal term and no linear transverse term. What can short-range exchange add?

So far, long-range exchange has been shown to leave the transverse exciton unshifted and to raise the longitudinal one by $J(Q)$, which is linear in $Q$ at small $Q$. What remains is to answer the question just posed about the real-space origin of this term, then to treat the layer's linear response and retardation, evaluate the splitting for a WSe$_2$ example, and estimate what the model leaves out.
